# Counting orbital pairs when the exchange momentum-transfer mesh is reduced: verification in Python

```python
"""
Result under test: at a fixed 6x6x6 k mesh and fixed bands, replacing a 6x6x6
momentum-transfer (q) mesh by 2x2x2 divides the number of orbital-pair
evaluations in the exchange sum by 27 when symmetry is not used.

Rydberg atomic units: kinetic energy p^2, e^2 = 2, length in bohr.
nk, nq : k and q mesh divisions per direction
a, b   : cubic lattice constant and 2 pi / a
A      : amplitude of the potential -A [cos(bx) + cos(by) + cos(bz)]
gmax   : plane waves -gmax..gmax (times b) in each direction
Four bands are occupied: one s-like and three p-like products of 1D states.
Counts are per spin channel; energies include both spins.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants
from scipy.special import mathieu_a, mathieu_b

a = 4.8
A = 2.5
b = 2 * np.pi / a
volume = a**3
occupied = np.array([(0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)])
n_occ = len(occupied)
ry_ev = constants.value("Rydberg constant times hc in eV")
bohr_nm = constants.value("Bohr radius") * 1e9


def mesh_labels(nk):
    """Integer k labels folded to the zone around zero; k = label * b / nk."""
    return [i if i <= nk // 2 else i - nk for i in range(nk)]


def bands_1d(nk, gmax):
    """Energies [k, band] and plane-wave coefficients [k, g, band]."""
    g = np.arange(-gmax, gmax + 1)
    hop = np.eye(len(g), k=1) + np.eye(len(g), k=-1)
    solved = [np.linalg.eigh(np.diag((b * (lab / nk + g))**2) - A / 2 * hop)
              for lab in mesh_labels(nk)]
    return np.array([s[0] for s in solved]), np.array([s[1] for s in solved])


def cutoff_radius(nq):
    """Radius of the sphere with the volume of nq^3 cells."""
    return (3 * nq**3 * volume / (4 * np.pi))**(1 / 3)


def coulomb(px, py, pz, radius):
    """Fourier transform of e^2/r cut off at the given radius."""
    p2 = (px[:, None, None]**2 + py[None, :, None]**2
          + pz[None, None, :]**2)
    zero = p2 < 1e-12
    safe = np.where(zero, 1.0, p2)
    value = 8 * np.pi * (1 - np.cos(np.sqrt(safe) * radius)) / safe
    return np.where(zero, 4 * np.pi * radius**2, value)


def exchange(nk, nq, gmax, contact=False):
    """Exchange energy per cell and number of orbital pairs evaluated."""
    assert nk % nq == 0
    coeff = bands_1d(nk, gmax)[1]
    labels = mesh_labels(nk)
    step = nk // nq
    G = np.arange(-2 * gmax, 2 * gmax + 1)
    size = len(G)
    # squared 1D pair-density coefficients, index 2*band + partner band
    form = np.zeros((nk, nk, 4, size))
    for i, j in product(range(nk), repeat=2):
        for m, n in product(range(2), repeat=2):
            form[i, j, 2 * m + n] = np.correlate(
                coeff[i, :, m], coeff[j, :, n], "full")**2
    pick = 2 * occupied[:, None, :] + occupied[None, :, :]
    ix, iy, iz = pick[..., 0], pick[..., 1], pick[..., 2]
    radius = cutoff_radius(nq)
    kernels = {}
    total, count = 0.0, 0
    q_points = list(product(range(nq), repeat=3))
    for k in product(range(nk), repeat=3):
        for q in q_points:
            kp = [(k[d] - step * q[d]) % nk for d in range(3)]
            diff = tuple(labels[k[d]] - labels[kp[d]] for d in range(3))
            if diff not in kernels:
                if contact:
                    kern = np.ones((size, size, size))
                else:
                    p = [b * (diff[d] / nk + G) for d in range(3)]
                    kern = coulomb(p[0], p[1], p[2], radius)
                kernels[diff] = kern.reshape(size, size * size)
            fx, fy, fz = (form[k[d], kp[d]] for d in range(3))
            table = (fx @ kernels[diff]).reshape(4, size, size)
            table = (fy @ table) @ fz.T
            pair_values = table[ix, iy, iz]
            total += pair_values.sum()
            count += pair_values.size
    return -total / (nk**3 * nq**3 * volume), count


def exchange_real_space(gmax=2):
    """Same energy for a 2x2x2 mesh from the density matrix in real space."""
    nk, pts = 2, 20
    coeff = bands_1d(nk, gmax)[1]
    x = np.arange(pts) * nk * a / pts
    g = np.arange(-gmax, gmax + 1)
    dm = []
    for band in range(2):
        mat = np.zeros((pts, pts), complex)
        for i, lab in enumerate(mesh_labels(nk)):
            waves = np.exp(1j * np.outer(x, b * (lab / nk + g)))
            phi = waves @ coeff[i, :, band] / np.sqrt(nk * a)
            mat += np.outer(phi, phi.conj())
        dm.append(mat)
    p = np.fft.fftfreq(pts, 1 / pts) * b / nk
    v_real = np.fft.ifftn(coulomb(p, p, p, cutoff_radius(nk))).real
    v_real *= pts**3 / (nk**3 * volume)
    total = 0.0
    for r in product(range(pts // nk), repeat=3):
        gamma = np.zeros((pts, pts, pts), complex)
        for o in occupied:
            gamma += (dm[o[0]][r[0]][:, None, None]
                      * dm[o[1]][r[1]][None, :, None]
                      * dm[o[2]][r[2]][None, None, :])
        shift = [(r[d] - np.arange(pts)) % pts for d in range(3)]
        total += np.sum(np.abs(gamma)**2 * v_real[np.ix_(*shift)])
    return -total * (nk * a / pts)**6


def squared_density_integral(nk, gmax):
    """Integral over one cell of the squared density of one spin."""
    coeff = bands_1d(nk, gmax)[1]
    pts = 4 * gmax + 4
    x = np.arange(pts) * a / pts
    waves = np.exp(1j * b * np.outer(x, np.arange(-gmax, gmax + 1)))
    d = [np.mean([np.abs(waves @ coeff[i, :, n])**2 / a
                  for i in range(nk)], axis=0) for n in range(2)]
    density = sum(np.einsum("i,j,k->ijk", d[o[0]], d[o[1]], d[o[2]])
                  for o in occupied)
    return np.sum(density**2) * (a / pts)**3


def scan_pairs(nk, nq):
    """Count pairs of k points whose difference lies on the q mesh."""
    pts = np.array(list(product(range(nk), repeat=3)))
    diff = pts[:, None, :] - pts[None, :, :]
    return int(np.sum(np.all((diff * nq) % nk == 0, axis=2)))


def symmetry_orbits(nk, nq):
    """Inequivalent k points and (k, q) pairs under the 48 cubic operations."""
    k_pts = np.array(list(product(range(nk), repeat=3)))
    q_pts = np.array(list(product(range(0, nk, nk // nq), repeat=3)))
    kk = np.repeat(k_pts, len(q_pts), axis=0)
    qq = np.tile(q_pts, (len(k_pts), 1))
    weights = nk**np.arange(3)
    best_k = np.full(len(kk), nk**6)
    best_pair = np.full(len(kk), nk**6)
    for perm in permutations(range(3)):
        for signs in product((1, -1), repeat=3):
            code_k = ((kk[:, list(perm)] * signs) % nk) @ weights
            code_q = ((qq[:, list(perm)] * signs) % nk) @ weights
            best_k = np.minimum(best_k, code_k)
            best_pair = np.minimum(best_pair, code_k * nk**3 + code_q)
    return len(np.unique(best_k)), len(np.unique(best_pair))


def points_needed(nk, nq):
    """Number of distinct k - q points, found with exact integers."""
    line = {(i * nq - s * nk) % (nk * nq)
            for i in range(nk) for s in range(nq)}
    return len(line)**3


# Band edges and gap, against Mathieu characteristic values
gmax = 4
e1d = bands_1d(6, gmax)[0]
low, high = e1d.min(axis=0), e1d.max(axis=0)
valence_top = high[1] + 2 * high[0]
conduction_bottom = min(low[2] + 2 * low[0], 2 * low[1] + low[0])
gap = conduction_bottom - valence_top
mq = 2 * A / b**2
edges = np.array([low[0], high[0], low[1], high[1], low[2]])
mathieu = np.array([mathieu_a(0, mq), mathieu_b(1, mq), mathieu_a(1, mq),
                    mathieu_b(2, mq), mathieu_a(2, mq)]) * b**2 / 4
assert np.allclose(edges, mathieu, atol=1e-4)   # finite plane-wave basis
assert gap > 0

# Reciprocal-space exchange against the real-space double sum
e_recip = exchange(2, 2, 2)[0]
e_real = exchange_real_space(2)
assert abs(e_recip - e_real) < 1e-9 * abs(e_real)

# Contact kernel: the full sum must contain every pair exactly once
contact_sum = -exchange(6, 6, gmax, contact=True)[0]
density_sum = squared_density_integral(6, gmax)
assert abs(contact_sum - density_sum) < 1e-9 * density_sum

# Counts made inside the exchange loop, against a scan over k-point pairs
energy, count = {}, {}
for nq in (1, 2, 3, 6):
    energy[nq], count[nq] = exchange(6, nq, gmax)
    assert count[nq] == scan_pairs(6, nq) * n_occ**2
ratio = count[6] / count[2]
assert ratio == 27
count_both = exchange(2, 2, gmax)[1]
ratio_both = count[6] / count_both
assert ratio_both == 27**2
change = energy[2] - energy[6]
assert abs(change) < abs(energy[1] - energy[6])

# Closure of the k mesh under the momentum transfers
need = {nq: points_needed(6, nq) for nq in (2, 4, 6)}
assert need[2] == need[6] == 6**3 and need[4] > 6**3

# Symmetry: outer k list only, then joint reduction of (k, q)
irr_k, orbits6 = symmetry_orbits(6, 6)
irr_k2, orbits2 = symmetry_orbits(6, 2)
assert irr_k == irr_k2
outer6, outer2 = irr_k * 6**3 * n_occ**2, irr_k * 2**3 * n_occ**2
ratio_joint = orbits6 / orbits2
assert ratio_joint < 27

# Total-time gain when exchange is only part of the run
share = 0.95
time_gain = 1 / (1 - share + share / ratio)

print(f"lattice constant a = {a:.1f} bohr = {a * bohr_nm:.3f} nm")
print(f"potential amplitude A = {A:.1f} Ry")
print(f"occupied bands per spin = {n_occ}")
print(f"band gap = {gap:.3f} Ry = {gap * ry_ev:.1f} eV")
print(f"k points in 6x6x6 mesh = {6**3}")
print(f"q points in 6x6x6 mesh = {6**3}, in 2x2x2 mesh = {2**3}")
print(f"band pairs per (k, q) = {n_occ**2}")
for nq in (6, 3, 2, 1):
    print(f"pair evaluations, q mesh {nq}x{nq}x{nq} = {count[nq]}")
print(f"ratio of pair evaluations, 6x6x6 to 2x2x2 = {ratio:.0f}")
print(f"pair evaluations, k and q meshes both 2x2x2 = {count_both}")
print(f"ratio if both meshes are reduced = {ratio_both:.0f}")
for nq in (2, 4, 6):
    print(f"distinct k-q points needed, q mesh {nq}x{nq}x{nq} = {need[nq]}")
print(f"inequivalent k points, cubic symmetry = {irr_k}")
print(f"pairs with outer k symmetry, q 6x6x6 = {outer6}")
print(f"pairs with outer k symmetry, q 2x2x2 = {outer2}")
print(f"ratio with outer k symmetry only = {outer6 / outer2:.0f}")
print(f"inequivalent (k,q), q 6x6x6 = {orbits6}")
print(f"inequivalent (k,q), q 2x2x2 = {orbits2}")
print(f"ratio with joint (k,q) symmetry = {ratio_joint:.2f}")
for nq in (6, 3, 2, 1):
    print(f"cutoff radius, q mesh {nq}x{nq}x{nq} = "
          f"{cutoff_radius(nq):.3f} bohr")
    print(f"exchange energy, q mesh {nq}x{nq}x{nq} = "
          f"{energy[nq]:.5f} Ry per cell")
print(f"energy change, 2x2x2 minus 6x6x6 = {change:.5f} Ry per cell")
print(f"the same change = {change * ry_ev:.4f} eV per cell")
print(f"relative size of the change = {100 * abs(change / energy[6]):.3f} %")
print(f"real-space test energy (small basis) = {e_real:.8f} Ry per cell")
print(f"reciprocal-space test energy = {e_recip:.8f} Ry per cell")
print(f"contact-kernel pair sum = {contact_sum:.8f} bohr^-3")
print(f"integral of squared spin density = {density_sum:.8f} bohr^-3")
print(f"assumed exchange share of run time = {100 * share:.0f} %")
print(f"total-time gain for that share = {time_gain:.1f}")
print("checks complete")
```

It prints:

```
lattice constant a = 4.8 bohr = 0.254 nm
potential amplitude A = 2.5 Ry
occupied bands per spin = 4
band gap = 1.095 Ry = 14.9 eV
k points in 6x6x6 mesh = 216
q points in 6x6x6 mesh = 216, in 2x2x2 mesh = 8
band pairs per (k, q) = 16
pair evaluations, q mesh 6x6x6 = 746496
pair evaluations, q mesh 3x3x3 = 93312
pair evaluations, q mesh 2x2x2 = 27648
pair evaluations, q mesh 1x1x1 = 3456
ratio of pair evaluations, 6x6x6 to 2x2x2 = 27
pair evaluations, k and q meshes both 2x2x2 = 1024
ratio if both meshes are reduced = 729
distinct k-q points needed, q mesh 2x2x2 = 216
distinct k-q points needed, q mesh 4x4x4 = 1728
distinct k-q points needed, q mesh 6x6x6 = 216
inequivalent k points, cubic symmetry = 20
pairs with outer k symmetry, q 6x6x6 = 69120
pairs with outer k symmetry, q 2x2x2 = 2560
ratio with outer k symmetry only = 27
inequivalent (k,q), q 6x6x6 = 1540
inequivalent (k,q), q 2x2x2 = 120
ratio with joint (k,q) symmetry = 12.83
cutoff radius, q mesh 6x6x6 = 17.866 bohr
exchange energy, q mesh 6x6x6 = -7.87864 Ry per cell
cutoff radius, q mesh 3x3x3 = 8.933 bohr
exchange energy, q mesh 3x3x3 = -7.88552 Ry per cell
cutoff radius, q mesh 2x2x2 = 5.955 bohr
exchange energy, q mesh 2x2x2 = -7.90852 Ry per cell
cutoff radius, q mesh 1x1x1 = 2.978 bohr
exchange energy, q mesh 1x1x1 = -8.16810 Ry per cell
energy change, 2x2x2 minus 6x6x6 = -0.02987 Ry per cell
the same change = -0.4065 eV per cell
relative size of the change = 0.379 %
real-space test energy (small basis) = -7.91079511 Ry per cell
reciprocal-space test energy = -7.91079511 Ry per cell
contact-kernel pair sum = 0.58226630 bohr^-3
integral of squared spin density = 0.58226630 bohr^-3
assumed exchange share of run time = 95 %
total-time gain for that share = 11.7
checks complete
```
